# Static body potential of a floating-body SOI nMOSFET

**Premises and conventions.** The device is a partially depleted n-channel transistor on an insulator. Its p-type body has a neutral region at one potential and no contact. $V_{BS}$ and $V_{DS}\ge 0$ are the body and drain potentials relative to the source. The thermal voltage is $v_t=k_BT/q$, with $q>0$. Gate and buried oxide carry no direct current.

Each junction removes holes from the body by the diode law

$$I(V)=I_0\left[e^{V/(m v_t)}-1\right],$$

where $V$ is the body potential relative to the n-type side, $I_0$ the saturation current and $m$ the ideality factor. $I(V)$ counts holes that leave across the junction and holes lost to recombination with electrons injected there. Electrons that cross the body from source to drain consume no holes and are not part of it. A negative $I(V)$ supplies holes.

## Problem 1: One equation for the body

A current $I_{ch}$ of electrons from the source enters the high-field region at the drain and leaves it multiplied by $M\ge 1$. All holes made there flow into the body. The drain junction supplies a further net hole current $I_{gen}\ge 0$, which is not multiplied. Find the static $V_{BS}$.

**Solution.** Each ionisation event creates one electron and one hole. The electron current grows by $MI_{ch}-I_{ch}$, so the hole current sent into the body is

$$I_{ii}=(M-1)I_{ch}.$$

In the static state the stored body charge is constant, so supply equals loss. The loss is that of the source junction, across which the voltage is $V_{BS}$:

$$I_{gen}+(M-1)I_{ch}=I_0\left[e^{V_{BS}/(mv_t)}-1\right].$$

Divide by $I_0$, add 1 and take the logarithm:

$$\boxed{V_{BS}=m v_t\ln\left[1+\frac{I_{gen}+(M-1)I_{ch}}{I_0}\right]}$$

The supply is not negative, so $V_{BS}\ge 0$: the body rises until the source junction is forward biased enough to remove every hole that arrives. If $I_{gen}$ or $I_{ch}$ depends on $V_{BS}$, the equation still holds, but as an implicit one. The next two problems resolve this for $I_{gen}$.

## Problem 2: Leakage alone

Let $M=1$, and let source and drain junctions have the same $I_0$ and $m$. Find $V_{BS}$ as a function of $V_{DS}$, with its limits for small and large $V_{DS}$.

**Solution.** The voltage across the drain junction is $V_{BS}-V_{DS}$. The hole current it supplies is minus its diode current:

$$I_{gen}=I_0\left[1-e^{(V_{BS}-V_{DS})/(mv_t)}\right].$$

Write $u=V_{BS}/(mv_t)$ and $d=V_{DS}/(mv_t)$. The balance of Problem 1 becomes

$$e^{u}-1=1-e^{u-d}\quad\Rightarrow\quad e^{u}\left(1+e^{-d}\right)=2,$$

and therefore

$$\boxed{V_{BS}=m v_t\ln\frac{2}{1+e^{-V_{DS}/(mv_t)}}}$$

For ideal diodes, $m=1$. The saturation current has dropped out, because it scales supply and loss alike.

*Small drain voltage.* An equivalent form is $u=d/2-\ln\cosh(d/2)$. Its slope at $d=0$ is $1/2$, so two equal junctions start by dividing the drain voltage equally.

*Large drain voltage.* As $e^{-d}\to 0$, the body potential saturates at $m v_t\ln 2$. The drain junction then supplies $I_0$, and the source junction removes $I_0$ when $e^{u}=2$.

At 300 K, $v_t$ is 25.9 mV. With $m=1$, a drain voltage of 50 mV gives a body potential of 14.4 mV, and the saturation value is 17.9 mV.

## Problem 3: Leakage and impact ionisation together

Keep the two identical junctions and add a known impact current $I_{ii}=(M-1)I_{ch}$. Find $V_{BS}$ explicitly. When is the drain junction still reverse biased?

**Solution.** With $r=I_{ii}/I_0$ the balance reads

$$r+1-e^{u-d}=e^{u}-1\quad\Rightarrow\quad e^{u}=\frac{2+r}{1+e^{-d}}.$$

Hence

$$\boxed{V_{BS}=m v_t\ln\frac{2+I_{ii}/I_0}{1+e^{-V_{DS}/(mv_t)}}}$$

Both earlier results are contained in it:

- For $I_{ii}=0$ it is the result of Problem 2.
- For $e^{-d}\to 0$ at fixed $r$ it becomes $m v_t\ln[1+(I_0+I_{ii})/I_0]$. This is the result of Problem 1 with $I_{gen}=I_0$.

Subtracting the result of Problem 2 gives the rise due to impact ionisation at fixed $V_{DS}$:

$$\Delta V_{BS}=m v_t\ln\left(1+\frac{I_{ii}}{2I_0}\right).$$

An impact current of $2I_0$ thus lifts the body by $m v_t\ln 2$.

For the drain junction, multiply the solution by $e^{-d}$:

$$e^{u-d}=\frac{2+r}{1+e^{d}}.$$

This is below 1, meaning reverse bias, when $I_{ii}<I_0\left(e^{V_{DS}/(mv_t)}-1\right)$.

## Problem 4: Does the body reach this potential, and when?

Let the body have a constant capacitance $C_B$ to its surroundings. Terminal voltages and $I_{ii}$ are held constant from $t=0$. Show that $V_{BS}$ tends to the static value from any start, and find the time scale.

**Solution.** The net hole current charges the body:

$$C_B\frac{dV_{BS}}{dt}=I_{ii}+2I_0-I_0\left(1+e^{-d}\right)e^{u}.$$

The substitution $y=e^{-u}$ makes this linear. Since $dy/dt=-y\,du/dt$,

$$\frac{dy}{dt}=-\frac{y-y_s}{\tau},\qquad \tau=\frac{C_B\,m v_t}{I_{ii}+2I_0},\qquad y_s=\frac{1+e^{-d}}{2+r}.$$

The solution is

$$y(t)=y_s+\left[y(0)-y_s\right]e^{-t/\tau}.$$

For any finite starting potential $y(0)$ is positive, so $y(t)$ stays positive and tends to $y_s$. This is the static solution of Problem 3, which is therefore unique and stable under these premises.

Now start at $V_{BS}=0$, so $y(0)=1$, and ask when the body is $m v_t\ln 2$ below its static value. There $y=2y_s$, which gives

$$t_s=\tau\ln\frac{1-y_s}{y_s}=\tau\ln\left(e^{V_{BS,s}/(mv_t)}-1\right),$$

where $V_{BS,s}$ is the static value. The formula applies when $V_{BS,s}>m v_t\ln 2$, since otherwise the body starts closer than that.

## Problem 5: How sensitive is the answer to its inputs?

At fixed $V_{DS}$, how far does $V_{BS}$ move if $I_{ii}$ or $I_0$ is larger by a factor $k>1$? Which impact current belongs to a prescribed $V_{BS}$?

**Solution.** Replacing $r$ by $kr$ raises the body potential by

$$m v_t\ln\frac{2+kr}{2+r}<m v_t\ln k,$$

because $k(2+r)-(2+kr)=2(k-1)>0$. Replacing $I_0$ by $kI_0$ turns $r$ into $r/k$ and lowers the potential by

$$m v_t\ln\frac{2+r}{2+r/k}=m v_t\ln\frac{k(2+r)}{2k+r}<m v_t\ln k.$$

Both shifts approach $m v_t\ln k$ as $r\to\infty$. A relative error in a current thus enters through its logarithm.

Solving Problem 3 for the impact current gives

$$I_{ii}=I_0\left[\left(1+e^{-V_{DS}/(mv_t)}\right)e^{V_{BS}/(mv_t)}-2\right].$$

At fixed $V_{DS}$ this grows with $V_{BS}$, so it turns an upper limit on the body potential into an upper limit on the impact current.

## Problem 6: A partially depleted nMOSFET with impact ionisation

A model transistor at 300 K has two identical junctions with $I_0$ = 10⁻¹⁷ A and $m$ = 1. At $V_{DS}$ = 1.5 V the impact current is 1 nA. For the channel current take an assumed 0.1 mA, and for the body capacitance an assumed 1 fF.

Find (a) the multiplication, (b) the static body potential, (c) its change with impact current and with $I_0$, (d) the impact current that keeps the body at 0.4 V, and (e) the settling time.

**Solution.**

**(a)** From $I_{ii}=(M-1)I_{ch}$, the excess multiplication is $M-1$ = 1.00 × 10⁻⁵.

**(b)** The current ratio is $r$ = 1.00 × 10⁸. Problem 3 gives

$V_{BS}$ = 0.476 V.

This is below $V_{DS}$, so the drain junction is reverse biased. The boxed formula of Problem 1 with $I_{gen}=I_0$ gives 0.476 V, the same value to the figures shown. As a check, the source junction at this bias removes 1.00 nA of holes, which matches the supply.

Without impact ionisation the body would sit at 17.9 mV. Impact ionisation raises it by 458 mV.

**(c)** With all else fixed, other impact currents give:

| Impact current | $V_{BS}$ (mV) |
|---|---|
| 0 | 17.9 |
| 1 fA | 120 |
| 1 pA | 298 |
| 1 nA | 476 |

Between the last three rows the current grows by a factor of a thousand each time. By Problem 5 each step in potential stays below $m v_t\ln 1000$, which is 179 mV. If $I_0$ were ten times larger at the impact current of 1 nA, the body potential would fall by 59.5 mV.

**(d)** The inverse formula of Problem 5 gives 52.4 pA. To hold the body at or below 0.4 V, the impact current must not exceed this value.

**(e)** The time constant is $\tau$ = 25.9 ns. Starting from $V_{BS}=0$, the body comes within $m v_t\ln 2$ of its static potential after $t_s$ = 476 ns. With leakage alone, the same capacitance gives a time constant of 1.29 s. In this model, impact ionisation thus sets both the height of the static body potential and the speed at which the body reaches it.